# Double loops in zirconia films without field alignment of opposite dipoles

A double polarization loop does not show that a field has turned opposite dipoles parallel. It is enough that the film is nonpolar at zero field, changes discontinuously to a polar phase under field, and changes back before the field has returned to zero. A field-driven transition from the tetragonal to the polar orthorhombic phase of zirconia can meet these conditions. In Kittel's picture of an antiferroelectric, by contrast, two sublattices carry opposite dipoles at zero field and the field aligns them. That can give a double loop too, and even the same one.

## A counter-example

**Symmetry.** Tetragonal zirconia is not free of opposite displacements: its oxygen columns are shifted alternately up and down along the tetragonal axis. Take coordinates in units of the cell edges, with metal atoms on the face-centred sites. The oxygen columns at \((\tfrac14,\tfrac14)\) and \((\tfrac34,\tfrac34)\) are shifted by \(+\delta\), the other two by \(-\delta\). Inversion through \((\tfrac14,0,\tfrac14)\) sends \(\mathbf r\) to \((\tfrac12,0,\tfrac12)-\mathbf r\), so that

\[
(\tfrac14,\tfrac14,\tfrac14+\delta)\;\to\;(\tfrac14,-\tfrac14,\tfrac14-\delta)\equiv(\tfrac14,\tfrac34,\tfrac14-\delta).
\]

An up column lands on a down column, and the metal sites map onto each other. The structure therefore has an inversion centre and no net polarization. A distortion with polarization \(P\) and its inverted image with \(-P\) start from the same parent crystal and have equal energy, so the free energy density obeys \(G(P)=G(-P)\).

**Model.** Let \(P\) be the polarization along the field \(E\). All other distortions, including strain and the oxygen columns, are relaxed at fixed \(P\). The film is uniform and the field changes slowly. The simplest even polynomial that allows a jump out of a nonpolar state is

\[
G=\frac a2P^2-\frac b4P^4+\frac c6P^6,\qquad a,b,c>0 .
\]

It contains one polarization and no sublattices. Equilibrium means that \(G-EP\) is stationary:

\[
E(P)=G'(P)=aP-bP^3+cP^5 .
\]

A state is stable where \(G''=dE/dP>0\). Define

\[
s=\sqrt{b/c},\qquad p=P/s,\qquad t=ac/b^2 .
\]

Then \(a=t\,b^2/c\), \(bs^2=b^2/c\) and \(cs^4=b^2/c\), so all three terms share one factor:

\[
E=\frac{b^2}{c}\,s\;p\,(t-p^2+p^4).
\]

**Numbers.** Fields are in MV/cm and polarizations in µC/cm²; their product is an energy density in J/cm³. Take the round parameters \(a=0.35\) MV cm/µC, \(t=0.28\), \(s=30\) µC/cm² and a largest field of 3.5 MV/cm. Then \(b^2/c=a/t=1.25\) MV cm/µC, and

\[
E=37.5\,p\,(0.28-p^2+p^4)\ \text{MV/cm}.
\]

Stability ends where \(dE/dp=0\). With \(u=p^2\),

\[
0.28-3u+5u^2=0,\qquad u=\frac{3\pm\sqrt{9-5.6}}{10}=0.1156,\ 0.4844 .
\]

The corresponding polarizations \(30\sqrt u\) are 10.2 and 20.9 µC/cm². Inserting them in \(E\) gives

\[
E_f=2.27\ \text{MV/cm},\qquad E_b=0.79\ \text{MV/cm}.
\]

Between these two polarizations \(E(P)\) falls and the states are unstable. As the field rises from zero, the film follows the low branch up to \(E_f\) and must then jump. At a fold \(p_0\) the equilibrium equation has a double root, which can be divided out:

\[
p^5-p^3+tp-e=(p-p_0)^2\left[p^3+2p_0p^2+(3p_0^2-1)p+4p_0^3-2p_0\right],
\]

where \(e\) is the field in units of \(sb^2/c\). The bracket follows from matching the powers \(p^4\), \(p^3\) and \(p^2\). Its positive root is the landing point. For \(p_0=0.340\) it is \(p=0.840\), so \(P\) jumps from 10.2 to 25.2 µC/cm². For \(p_0=0.696\) it is \(p=0.077\), so on the way down \(P\) jumps from 20.9 to 2.3 µC/cm². From there it falls continuously to zero with the field.

Since \(E(-P)=-E(P)\), the same happens at negative field. The result is a double loop with zero remanence, from a model whose only variable is the total polarization. Opposite dipoles need not be present.

## The general statement and its proof

Let \(G\) be even and smooth. For \(P>0\), let \(E(P)=G'(P)\) rise from zero to a maximum \(E_f\) at \(P_1\), fall to a minimum \(E_b\) at \(P_2\), and then rise without limit. Let the film relax downhill in \(G-EP\) without thermal nucleation, and let the field amplitude exceed both \(E_f\) and \(|E_b|\). Then slow cycling gives a double loop if and only if \(E_b>0\).

*Sufficiency.* If \(E_b>0\), then \(E(P)>0\) for every \(P>0\), and by oddness \(E(P)<0\) for every \(P<0\). Equilibria at positive field therefore have positive \(P\).

- Above \(E_f\) the equation \(E(P)=E\) has one solution, on the upper branch, so the film must go there.
- As the field falls, the upper branch remains stable down to \(E_b\).
- Between zero and \(E_b\) there is one solution, on the lower branch, so the film returns to it while the field is still positive.
- At \(E=0\) the only equilibrium is \(P=0\).

Between \(E_b\) and \(E_f\) the state depends on the direction of the sweep, which is the hysteresis. Oddness gives the second loop.

*Necessity.* If \(E_b<0\), the upper branch is still stable at zero field, and a film once poled keeps a remanence. At \(E_b=0\) the film is still polar, at \(P_2\), when the field reaches zero, so it has not returned while the field was positive and the loop is not double. \(\square\)

The proof uses the shape of \(G(P)\) and nothing about how \(P\) is built from atomic displacements.

**Conditions on the polynomial.** For general \(t\) the folds obey \(t-3u+5u^2=0\), so

\[
u_\pm=\frac{3\pm\sqrt{9-20t}}{10}.
\]

Replacing \(t\) by \(3u-5u^2\) gives \(t-u+u^2=2u-4u^2\), and the fold fields become

\[
E=\frac{b^2}{c}\,s\sqrt u\;2u(1-2u),
\]

with \(u_-\) for \(E_f\) and \(u_+\) for \(E_b\). The back field is positive when \(u_+<\tfrac12\), that is \(\sqrt{9-20t}<2\), or \(t>\tfrac14\). The folds exist as separate points when \(t<\tfrac{9}{20}\); above this \(E(P)\) rises steadily and there is no hysteresis. The double loop therefore occupies

\[
\frac14<t<\frac{9}{20}.
\]

**A nonpolar ground state is not enough.** In the same variables

\[
G=\frac{b^3}{c^2}\,\frac{u}{12}\left(6t-3u+2u^2\right).
\]

The term \(2u^2-3u\) has its minimum \(-\tfrac98\) at \(u=\tfrac34\). The nonpolar state is thus lowest at zero field when \(6t>\tfrac98\), or \(t>\tfrac{3}{16}\). For \(\tfrac{3}{16}<t<\tfrac14\) the ground state is nonpolar, yet a poled film stays polar unless nucleation helps it back.

The table holds \(a\) and \(s\) at the values of the example and varies \(t\), so \(b\) and \(c\) change together. Fields are in MV/cm.

| \(t\) | Loop | \(E_f\) | \(E_b\) |
|---|---|---|---|
| 0.15 | remanent | 1.61 | −5.06 |
| 0.22 | remanent | 1.98 | −1.02 |
| 0.255 | double | 2.15 | 0.145 |
| 0.28 | double | 2.27 | 0.79 |
| 0.42 | double | 2.91 | 2.84 |
| 0.48 | none | – | – |

The loop types were tested by moving the film downhill on an energy grid while the field was cycled to 6 MV/cm, without use of the fold formulas. This amplitude serves to classify the model; a real film would probably break down before reaching it. The jumps agreed with the formulas to within the field step of 0.005 MV/cm.

Two rows need comment. At \(t=0.22\) the poled film loses stability at −1.02 MV/cm, where the nonpolar branch is still stable, since that branch ends at −1.98 MV/cm. Reversal therefore passes through the nonpolar state. At \(t=0.15\) the amplitude matters: cycled to 3.5 MV/cm only, the film stays poled, with \(P\) never below 25.1 µC/cm², and shows no open loop at all.

## Energies in the example

The two phases coexist where their values of \(G-EP\) are equal. This happens at

\[
E_c=\frac{G_{\rm high}-G_{\rm low}}{P_{\rm high}-P_{\rm low}}
=\frac{30.76}{24.23-5.11}=1.61\ \text{MV/cm}.
\]

The numerator corresponds to about 6 meV per ZrO₂ unit for a rough volume of 33 ų. It is the difference in \(G\) between the two phases at the coexistence field. It is not a zero-field phase energy, because at \(t=0.28\) the polar phase is not even metastable at zero field.

On a continuous branch \(\Phi=G-EP\) changes by \(d\Phi=-P\,dE\), because \(G'=E\). At a jump \(\Phi\) drops at fixed field. Over a closed cycle the changes sum to zero, so \(-\oint P\,dE\) equals the sum of the drops. Since \(\oint d(EP)=0\), this is also \(\oint E\,dP\), the energy lost as heat. A cycle has two forward and two back jumps:

\[
\oint E\,dP=2(11.76+16.03)=55.6\ \text{J/cm}^3 .
\]

Direct summation around the grid loop gives 55.7 J/cm³. One discharge from 3.5 MV/cm returns 24.4 J/cm³. Charging costs this plus the loss of one loop, \(24.4+27.8=52.2\) J/cm³, so about 47 % of the energy is recovered.

## The same loop from aligned dipoles

The converse inference fails too: the loop does not exclude Kittel's mechanism. Let two sublattices contribute \(P_a\) and \(P_b\), with \(P=P_a+P_b\) and staggered order \(A=P_a-P_b\). Take

\[
F=G(P_a+P_b)+\kappa\left(P_a^2+P_b^2-\tfrac12A_0^2\right)^2,\qquad \kappa>0 .
\]

The first term contains \(aP_aP_b\), which favours opposite signs; the second gives the sublattices their size. Because \(P_a^2+P_b^2=\tfrac12(P^2+A^2)\),

\[
F=G(P)+\frac\kappa4\left(P^2+A^2-A_0^2\right)^2,\qquad
\frac{\partial F}{\partial A}=\kappa A\,(P^2+A^2-A_0^2).
\]

For \(|P|<A_0\) the solution \(A=0\) is unstable, since \(\partial^2F/\partial A^2=\kappa(P^2-A_0^2)<0\) there. The other solution is \(A^2=A_0^2-P^2\). On it the added term and its slope vanish, so \(E=G'(P)\) as before. The matrix of second derivatives in \((P,A)\) is

\[
\begin{pmatrix}G''+2\kappa P^2&2\kappa PA\\ 2\kappa PA&2\kappa A^2\end{pmatrix},
\qquad \det=2\kappa A^2G'' .
\]

Stability is again lost where \(G''=0\), so both models have the same branches and the same folds.

The landing points agree as well. An equilibrium with \(A=0\) and \(P\ge A_0\) would need the field \(G'(P)+\kappa P(P^2-A_0^2)\ge G'(P)\). If \(A_0\) exceeds the largest \(P\) of the loop, this is above the largest field applied, so no such state interferes.

With \(A_0=26.7\) µC/cm² and \(\kappa=0.001\) J cm⁵/µC⁴, the sublattices are \(+13.3\) and \(-13.3\) µC/cm² at zero field. At 3.5 MV/cm they are \(+15.1\) and \(+11.3\) µC/cm²: one has been reversed by the field. When both were relaxed in time at fields 0.1 MV/cm apart, from zero to 3.5 and on to −3.5 MV/cm, the total polarization matched the one-variable loop to 0.01 µC/cm².

In this model too the jump comes from the higher terms of \(G\): with \(aP^2/2\) alone the sublattices would align continuously, without hysteresis. One loop thus fits two microscopic pictures, with and without opposite dipoles at zero field. What separates them is the staggered order, which falls here from 26.7 to 3.7 µC/cm² and which the first model does not need. In tetragonal zirconia the alternating column shifts count as such an order only if they have a component along the field. The question is then whether the columns that point against the field are turned over at the transition. That calls for a structural measurement under field.

## Real films and what the model leaves out

Zirconia films about 10 nm thick can show double loops with transition fields of roughly 1 to 3 MV/cm, polarizations of roughly 20 µC/cm² and relative permittivities of roughly 30 to 40. The example lies close to this regime, though its back field of 0.79 MV/cm is slightly low. Its zero-field permittivity is \(1+1/(\varepsilon_0a)=33\), its polarization of 26 µC/cm² at 3.5 MV/cm is somewhat high, and a 10 nm film would switch at 2.3 V and return at 0.8 V. Real films are not uniform: they consist of grains with different orientations. If a grain responds only to the field component along its polar axis, a tilt of 45° raises \(E_f\) from 2.27 to 3.2 MV/cm. A spread of tilts therefore smears the sharp jumps of the model into slopes.

Four other neglected effects were sized with rough inputs, each taken alone.

- **Interface layer.** A nonpolar layer of 0.5 nm with permittivity 20 in series with the film adds a voltage nearly proportional to \(P\), which acts as a larger \(a\). Referred to the film thickness, the thresholds become 2.57 and 1.38 MV/cm. The back field moves more because \(P\) is larger at that fold.
- **Thermal activation.** In a time \(\tau=1\) ms at 300 K, with an attempt time \(\tau_0=10^{-13}\) s, a barrier of \(k_BT\ln(\tau/\tau_0)=0.60\) eV can be crossed. If a cube of 5 nm switches as a unit, this is 0.76 J/cm³, against a barrier of 4.5 J/cm³ at coexistence. The thresholds move towards \(E_c\), to 2.06 and 1.05 MV/cm. These shifts are upper estimates for a unit of this size: the energy of its walls and of its stray field is left out. For a compact unit that switches alone, the stray-field energy can exceed the barrier itself, so such a unit may not switch at these fields at all.
- **Heating.** If \(a\) grows with temperature as \(1/(\varepsilon_0C)\) per kelvin, with a Curie constant \(C=10^5\) K, then 60 K of heating gives 2.34 and 0.93 MV/cm. The shift depends strongly on \(C\). With \(a=(T-T_0)/(\varepsilon_0C)\) and \(a=0.35\) at 300 K, this \(C\) implies \(T_0\approx-2800\) K; a \(T_0\) near zero needs \(C\approx10^4\) K, which gives 3.0 and 2.2 MV/cm, still a double loop.
- **Leakage and breakdown.** Tunnelling through a 2 eV barrier with mass \(0.3\,m_e\) passes about 0.002 µC/cm² in 1 ms at the top field, which is negligible. This depends steeply on the barrier: the charge is about 0.2 µC/cm² at 1.8 eV and about 100 µC/cm² at 1.5 eV, which would swamp the loop. These are zero-temperature values for a triangular barrier; at 300 K they are up to about twice as large. Lowering of the barrier by the image force, also left out, can raise them several times more; at 2 eV the charge still stays negligible. Conduction through defects is not included. The top field is 70 % of a rough breakdown field of 5 MV/cm, a modest margin.

In each of the three cases with shifted thresholds, \(0<E_b<E_f\) still holds and the double loop survives.

Unequal electrodes can also create a built-in field, which shifts the whole loop along the field axis. If it exceeds \(E_b=0.79\) MV/cm, about 0.8 V across 10 nm, one polar state survives at zero applied voltage and the film shows a remanence. The condition \(E_b>0\) is therefore sufficient only when the built-in field is smaller than \(E_b\).

Thermal activation also shifts the range of \(t\). At the upper end it closes the loop: in the same estimate, without wall and stray-field energy, 5 nm cubes lose the hysteresis above \(t\approx0.37\). At the lower end it can extend the range. At \(t=0.22\) the polar state is held at zero field by a barrier of 5.0 J/cm³. A cube smaller than 2.7 nm on edge would cross it within 1 ms, if it could switch alone and the energy of its walls and stray field were ignored. A film switching in such small units would lose its remanence; below about 2.1 nm it would lose its hysteresis too, so the double loop needs units within a narrow range of sizes. These two sizes assume a wait of 1 ms at fixed field, and a swept field moves the range down. In a sweep of 1 ms each way to 3.5 MV/cm, 2.7 nm units are still polar as the field passes zero, the return occurs at positive field only below about 2.5 nm, 2.1 nm units still switch at 0.9 and return at 0.4 MV/cm, and the loop has closed at 1.8 nm. At 5 nm it would stay poled. Whether a film with a nonpolar ground state shows a double loop can therefore depend on how the polar phase disappears, as well as on which phase is lower in energy.

Most of these values are listed in the numerical output below.

## Calculated quantities

```
inversion centre: tetragonal True, O shifted False
input a = 0.35 MV cm/uC, t = 0.28, scale = 30.0 uC/cm2
b = 1.3889e-03 MV cm5/uC3, c = 1.5432e-06 MV cm9/uC5
zero-field relative permittivity = 33.3
loop types, model cycles to 6.0 MV/cm:
t = 0.15: remanent, remanence 27.10 uC/cm2, forward 1.609, back -5.063 MV/cm
t = 0.22: remanent, remanence 24.62 uC/cm2, forward 1.979, back -1.020 MV/cm
t = 0.245: remanent, remanence 22.66 uC/cm2, forward 2.101, back -0.152 MV/cm
t = 0.255: double, remanence 0.00 uC/cm2, forward 2.149, back 0.145 MV/cm
t = 0.28: double, remanence 0.00 uC/cm2, forward 2.266, back 0.789 MV/cm
t = 0.42: double, remanence 0.00 uC/cm2, forward 2.913, back 2.842 MV/cm
t = 0.48: none, remanence 0.00 uC/cm2
t = 0.15 cycled to 3.5 MV/cm: stays poled, lowest P 25.12 uC/cm2
example forward field: formula 2.266, grid 2.268 MV/cm
example back field: formula 0.789, grid 0.788 MV/cm
film 10.0 nm: forward 2.27 V, back 0.79 V
forward jump: P from 10.20 to 25.19 uC/cm2
back jump: P from 20.88 to 2.30 uC/cm2
P at maximum field 3.5 MV/cm = 26.42 uC/cm2
remanence of example = 0.00 uC/cm2
coexistence field = 1.609 MV/cm
P of phases at coexistence = 5.11, 24.23 uC/cm2
polar-phase cost there = 30.76 J/cm3
same cost = 6.3 meV per ZrO2 (rough volume 33 A3)
energy drops: forward 11.76, back 16.03 J/cm3
loss per cycle: formula 55.58, grid 55.68 J/cm3
recovered on one discharge = 24.39 J/cm3
twin: A0 = 26.69 uC/cm2, kappa = 0.001 J cm5/uC4
twin sublattices at E=0: 13.34, -13.34 uC/cm2
twin sublattices at top: 15.08, 11.34 uC/cm2
twin back at E=0: 13.34, -13.34 uC/cm2
largest P difference of the two loops = 0.010 uC/cm2
thermal: 300.0 K, 0.001 s, attempt 1e-13 s, cube 5.0 nm
ln(time ratio) = 23.03, barrier crossed = 0.595 eV
barrier crossed = 0.763, at coexistence 4.512 J/cm3
thermal thresholds: forward 2.063, back 1.047 MV/cm
t = 0.22: zero-field barrier of polar state = 4.96 J/cm3
t = 0.22: largest cube edge that relaxes = 2.68 nm
interface 0.5 nm, permittivity 20.0 (rough): forward 2.568, back 1.377 MV/cm
heating 60.0 K, Curie constant 1e+05 K (rough): forward 2.336, back 0.931 MV/cm
forward field, grain tilted 45 deg = 3.205 MV/cm
tunnelling: barrier 2.0 eV, mass 0.3 m_e (rough)
tunnelling charge at top field in 1 ms = 2.3e-03 uC/cm2
top field / rough breakdown 5.0 MV/cm = 0.70
vacuum part eps0*E at top field = 0.31 uC/cm2
```
